# Decoding a Varshamov-Tenengolts Word After One Racetrack Overshift: a program that tests the result

```python
"""
Result under test: single-deletion decoding of a Varshamov-Tenengolts word.
A word x of n bits has checksum S(x) = sum of i*x_i (i from 1), S(x) = a mod n+1.
One bit is lost, leaving y with w ones; D = (a - S(y)) mod (n+1).
  D <= w : the lost bit is 0, with D ones to its right.
  D >  w : the lost bit is 1, with D-w-1 zeros to its left.
Racetrack: head starts one cell before the word; guard cells 0,1 follow it;
n+1 pulses, one read after each; a last read of 1 signals one overshift.
"""
import math
from collections import defaultdict
from itertools import product
from scipy import constants
from scipy.integrate import quad


def checksum(bits):
    return sum(i * b for i, b in enumerate(bits, 1))


def decode(y, a):
    """Return the recovered word, the lost value and the deficit."""
    n, w = len(y) + 1, sum(y)
    deficit = (a - checksum(y)) % (n + 1)
    if deficit <= w:
        bit, cut, ones = 0, len(y), 0
        while ones < deficit:
            cut -= 1
            ones += y[cut]
    else:
        bit, cut, zeros = 1, 0, 0
        while zeros < deficit - w - 1:
            zeros += 1 - y[cut]
            cut += 1
    return y[:cut] + (bit,) + y[cut:], bit, deficit


def read_track(word, steps):
    """Move the head by the given steps in cells and read after each one."""
    track = (0,) + word + (0, 1) + (0,) * len(word)
    position, reads = 0, []
    for step in steps:
        position += step
        reads.append(track[position])
    return tuple(reads)


def controller(reads, a):
    n = len(reads) - 1
    if reads[n] == 0:
        return reads[:n]
    return decode(reads[:n - 1], a)[0]


def text(bits):
    return "".join(map(str, bits))


# Exhaustive tests on all short words, in all checksum classes
N_MAX = 10
words_tested = overshifts_tested = 0
for n in range(1, N_MAX + 1):
    parents = defaultdict(set)
    parents_small_modulus = defaultdict(set)
    deficits = defaultdict(dict)
    class_size = [0] * (n + 1)
    for x in product((0, 1), repeat=n):
        a = checksum(x) % (n + 1)
        class_size[a] += 1
        words_tested += 1
        assert controller(read_track(x, (1,) * (n + 1)), a) == x
        for k in range(n + 1):
            steps = [1] * (n + 1)
            steps[k] = 2
            reads = read_track(x, steps)
            assert reads[-1] == 1
            assert controller(reads, a) == x
            overshifts_tested += 1
        run_label, run_of = 0, []
        for i in range(n):
            if i > 0 and x[i] != x[i - 1]:
                run_label += 1
            run_of.append(run_label)
        shortened = []
        for p in range(n):
            y = x[:p] + x[p + 1:]
            shortened.append(y)
            true_deficit = checksum(x) - checksum(y)
            if x[p] == 0:
                assert true_deficit == sum(x[p + 1:])
            else:
                assert true_deficit == sum(y) + 1 + x[:p].count(0)
            assert decode(y, a)[1:] == (x[p], true_deficit)
            parents[a, y].add(x)
            parents_small_modulus[checksum(x) % n, y].add(x)
            deficits[y][x] = true_deficit
        # equal shortened words arise exactly from positions in the same run
        pairs = set(zip(run_of, shortened))
        assert len(pairs) == len(set(run_of)) == len(set(shortened))
    # every shortened word has exactly one parent in every class
    assert len(parents) == (n + 1) * 2 ** (n - 1)
    assert all(len(group) == 1 for group in parents.values())
    # the parents of each shortened word use each deficit 0..n exactly once
    assert all(sorted(d.values()) == list(range(n + 1))
               for d in deficits.values())
    # the modulus n is too small
    assert max(len(g) for g in parents_small_modulus.values()) > 1
    assert max(class_size) * (n + 1) >= 2 ** n
    assert class_size[0] == max(class_size)

print("Exhaustive test: word lengths 1 to", N_MAX)
print("words tested:", words_tested)
print("overshift cases tested:", overshifts_tested)

# Worked word
x = (1, 0, 0, 1, 1, 0, 0, 1)
n, a = len(x), 0
pulses = n + 1
assert checksum(x) % (n + 1) == a
code_size = sum(checksum(v) % (n + 1) == a for v in product((0, 1), repeat=n))
payload = code_size.bit_length() - 1
print("stored word:", text(x), " n =", n, " a =", a, " modulus =", n + 1)
print("checksum S(x):", checksum(x))
print("codewords in class:", code_size, " of", 2 ** n)
print("whole payload bits:", payload, " in cells:", n + 2)
print("overshift pulse | 9 reads | y | w | S(y) | D | bit | decoded")
for k in range(pulses):
    steps = [1] * pulses
    steps[k] = 2
    reads = read_track(x, steps)
    y = reads[:n - 1]
    word, bit, deficit = decode(y, a)
    assert word == x
    print(k + 1, text(reads), text(y), sum(y), checksum(y), deficit, bit,
          text(word))

# Device model: Gaussian wall displacement, then rest at the nearest notch
pitch = 100.0          # nm
pulse_time = 1.0       # ns
speed = 110.0          # m/s, equal to nm/ns
spread = 12.0          # nm, standard deviation of the displacement


def upper_tail(z):
    return 0.5 * math.erfc(z / math.sqrt(2))


def slip_probabilities(wall_speed):
    """Chances of moving two cells, no cell, and three or more cells."""
    mean = wall_speed * pulse_time
    skip_two = upper_tail((2.5 * pitch - mean) / spread)
    over = upper_tail((1.5 * pitch - mean) / spread) - skip_two
    under = upper_tail((mean - 0.5 * pitch) / spread)
    return over, under, skip_two


def outside_assumptions(over, under, pulse_count):
    """Chance of anything but a clean pass or exactly one overshift."""
    good = 1 - over - under
    return 1 - good ** pulse_count - pulse_count * over * good ** (pulse_count - 1)


def density(d):
    z = (d - speed * pulse_time) / spread
    return math.exp(-z * z / 2) / (spread * math.sqrt(2 * math.pi))


over, under, skip_two = slip_probabilities(speed)
over_quad = quad(density, 1.5 * pitch, 2.5 * pitch, epsabs=0, limit=200)[0]
under_quad = quad(density, -0.5 * pitch, 0.5 * pitch, epsabs=0, limit=200)[0]
assert abs(over_quad / over - 1) < 1e-6
assert abs(under_quad / under - 1) < 1e-6

# True failure chance from every sequence of steps of 0, 1 or 2 cells
chance = {0: under, 1: 1 - over - under, 2: over}
failure = total = one_under_failure = two_over_failure = 0.0
for steps in product((0, 1, 2), repeat=pulses):
    weight = math.prod(chance[s] for s in steps)
    total += weight
    if controller(read_track(x, steps), a) != x:
        failure += weight
        if steps.count(0) == 1 and steps.count(2) == 0:
            one_under_failure += weight
        if steps.count(2) == 2 and steps.count(0) == 0:
            two_over_failure += weight
bound = outside_assumptions(over, under, pulses)
bare_slip = 1 - (1 - over - under) ** n
assert abs(total - 1) < 1e-12
assert 0 < failure <= bound + 1e-14
assert failure < bare_slip

print(f"cell length: {pitch:.0f} nm, pulse: {pulse_time:.0f} ns")
print(f"wall speed: {speed:.0f} m/s, spread: {spread:.0f} nm")
print(f"mean displacement: {speed * pulse_time:.0f} nm")
print(f"overshift chance per pulse: {over:.3e}")
print(f"undershift chance per pulse: {under:.3e}")
print(f"chance to skip two or more cells: {skip_two:.1e}")
print(f"any slip in {n} bare shifts: {bare_slip:.3e}")
print(f"chance outside assumptions, {pulses} pulses: {bound:.3e}")
print(f"true failure chance of this word: {failure:.3e}")
print(f"  part from two overshifts: {two_over_failure:.3e}")
print(f"  part from one undershift: {one_under_failure:.3e}")
print(f"bare slip / coded failure: {bare_slip / failure:.0f}")

# Speed drift common to all pulses
for factor in (0.95, 1.05):
    o, u, _ = slip_probabilities(speed * factor)
    b = outside_assumptions(o, u, pulses)
    print(f"speed x {factor}: over {o:.2e}, under {u:.2e}, outside {b:.2e}")

# Longer word: payload guaranteed by the largest class
n_long = 63
payload_long = (2 ** n_long // (n_long + 1)).bit_length() - 1
bound_long = outside_assumptions(over, under, n_long + 1)
print(f"n = {n_long}: payload {payload_long} bits in {n_long + 2} cells")
print(f"n = {n_long}: chance outside assumptions {bound_long:.2e}")

# Read noise
half_signal, noise = 30.0, 5.0          # mV
flip = upper_tail(half_signal / noise)
print(f"half signal {half_signal:.0f} mV, noise {noise:.0f} mV rms")
print(f"read flips expected per word: {pulses * flip:.1e}")

# Joule heating with no heat loss, an upper limit
resistivity = 30.0      # microohm cm
current_density = 5e7   # A/cm2
heat_capacity = 3.0     # J/(cm3 K)
heating = (resistivity * 1e-6 * current_density ** 2
           * pulse_time * 1e-9 / heat_capacity)
length, width, thickness = 10e-6, 200e-9, 5e-9      # m, a finite strip
current = current_density * 1e4 * width * thickness
resistance = resistivity * 1e-8 * length / (width * thickness)
strip_capacity = heat_capacity * 1e6 * length * width * thickness
assert abs(current ** 2 * resistance * pulse_time * 1e-9
           / strip_capacity / heating - 1) < 1e-9
room = 300.0            # K
hot = room + pulses * heating
print(f"resistivity {resistivity:.0f} uohm cm, J {current_density:.0e} A/cm2")
print(f"heat capacity {heat_capacity:.0f} J/(cm3 K)")
print(f"heating per pulse, no cooling: {heating:.0f} K")
print(f"temperature after {pulses} pulses, no cooling: {hot:.0f} K")

# Thermal hopping of one pinned wall
barrier = 1.5           # eV
attempt_rate = 1e9      # 1/s
k_ev = constants.k / constants.e
storage_time = 10 * constants.year
read_time = pulses * 10e-9      # s, one pulse every 10 ns
hop_storage = attempt_rate * math.exp(-barrier / (k_ev * room)) * storage_time
hop_read = attempt_rate * math.exp(-barrier / (k_ev * hot)) * read_time
print(f"barrier {barrier} eV, attempt rate {attempt_rate:.0e} 1/s")
print(f"hops per wall in 10 years at {room:.0f} K: {hop_storage:.1e}")
print(f"read time: {read_time * 1e9:.0f} ns")
print(f"hops per wall in one read at {hot:.0f} K: {hop_read:.1e}")

print("all tests passed")
```

Running it gives:

```
Exhaustive test: word lengths 1 to 10
words tested: 2046
overshift cases tested: 20480
stored word: 10011001  n = 8  a = 0  modulus = 9
checksum S(x): 18
codewords in class: 30  of 256
whole payload bits: 4  in cells: 10
overshift pulse | 9 reads | y | w | S(y) | D | bit | decoded
1 001100101 0011001 3 14 4 1 10011001
2 101100101 1011001 4 15 3 0 10011001
3 101100101 1011001 4 15 3 0 10011001
4 100100101 1001001 3 12 6 1 10011001
5 100100101 1001001 3 12 6 1 10011001
6 100110101 1001101 4 17 1 0 10011001
7 100110101 1001101 4 17 1 0 10011001
8 100110001 1001100 3 10 8 1 10011001
9 100110011 1001100 3 10 8 1 10011001
cell length: 100 nm, pulse: 1 ns
wall speed: 110 m/s, spread: 12 nm
mean displacement: 110 nm
overshift chance per pulse: 4.291e-04
undershift chance per pulse: 2.867e-07
chance to skip two or more cells: 9.4e-32
any slip in 8 bare shifts: 3.430e-03
chance outside assumptions, 9 pulses: 9.194e-06
true failure chance of this word: 8.153e-06
  part from two overshifts: 6.424e-06
  part from one undershift: 1.714e-06
bare slip / coded failure: 421
speed x 0.95: over 7.48e-05, under 2.79e-06, outside 2.53e-05
speed x 1.05: over 2.02e-03, under 2.40e-08, outside 1.46e-04
n = 63: payload 57 bits in 65 cells
n = 63: chance outside assumptions 3.83e-04
half signal 30 mV, noise 5 mV rms
read flips expected per word: 8.9e-09
resistivity 30 uohm cm, J 5e+07 A/cm2
heat capacity 3 J/(cm3 K)
heating per pulse, no cooling: 25 K
temperature after 9 pulses, no cooling: 525 K
barrier 1.5 eV, attempt rate 1e+09 1/s
hops per wall in 10 years at 300 K: 2.0e-08
read time: 90 ns
hops per wall in one read at 525 K: 3.6e-13
all tests passed
```
